# Arccosh Growth of Ultrathin Silicon Oxide with First-Order Atom Loss: a numerical check

```python
# RESULT UNDER TEST: oxygen atoms diffuse through an oxide of thickness x, are
# lost at first order, and are absorbed on reaching the silicon. For C0 << N,
#     x(t) = L arccosh( cosh(x0/L) + t/tau ),  L = sqrt(D/k),  tau = N/(k C0)
# D diffusivity, k loss rate, C0 atom concentration at the outer surface,
# N oxygen atoms per volume of oxide, x0 initial thickness.
# Scaled variables: u = x/L, s = t/tau, c = C/C0, eps = C0/N.
# Fluxes are in units of D*C0/L; time in the moving-boundary problem is k*t.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Chebyshev nodes on [0, 1] and their differentiation matrices
n = 28
index = np.arange(n + 1)
node = (1 - np.cos(np.pi * index / n)) / 2
scale = np.ones(n + 1)
scale[[0, -1]] = 2
scale = scale * (-1.0) ** index
gap = node[:, None] - node[None, :]
D1 = np.outer(scale, 1 / scale) / (gap + np.eye(n + 1))
D1 = D1 - np.diag(D1.sum(axis=1))
D2 = D1 @ D1


def steady_profile(u, slip=0.0, pair=0.0, drop=0.0):
    """Solve c'' - (drop/u) c' - c - pair c^2 = 0 with c(0)=1 and
    c + slip c' = 0 at the silicon; drop is (charge x voltage)/(kB T)
    for a uniform field; the charged atoms' own field is left out."""
    c = 1 - node
    right = np.zeros(n + 1)
    right[0] = 1
    for _ in range(15 if pair else 1):
        A = D2 / u**2 - drop / u**2 * D1 - np.eye(n + 1) - pair * np.diag(c)
        A[0] = 0
        A[0, 0] = 1
        A[-1] = slip * D1[-1] / u
        A[-1, -1] += 1
        c = np.linalg.solve(A, right)
    return c


def end_fluxes(u, **effects):
    slope = D1 @ steady_profile(u, **effects) / u
    return -slope[0], -slope[-1]


gauss_x, gauss_w = np.polynomial.legendre.leggauss(16)
gauss_x, gauss_w = (gauss_x + 1) / 2, gauss_w / 2


def growth_time(u, **effects):
    """Scaled time to grow from bare silicon, from numerical fluxes only."""
    return sum(w * u / end_fluxes(u * g, **effects)[1]
               for g, w in zip(gauss_x, gauss_w))


def grown(s, **effects):
    return brentq(lambda u: growth_time(u, **effects) - s, 1e-3, 9.0)


def law(s):
    return np.arccosh(1 + s)


# --- profile, flux, yield and growth law against numerical solutions
for u in (0.3, 1.0, 4.0):
    c = steady_profile(u)
    assert np.allclose(c, np.sinh(u * (1 - node)) / np.sinh(u), atol=1e-9)
    flux_in, flux_si = end_fluxes(u)
    assert abs(flux_si * np.sinh(u) - 1) < 1e-7
    assert abs(flux_si / flux_in * np.cosh(u) - 1) < 1e-7
law_error = max(abs(grown(s) / law(s) - 1) for s in (0.01, 0.5, 5.0, 100.0))
assert law_error < 1e-6
later = growth_time(3.0) - growth_time(0.4)
assert abs(later - (np.cosh(3.0) - np.cosh(0.4))) < 1e-6

# --- limits and local exponent
s = 1e-3
assert abs((1 - law(s) / np.sqrt(2 * s)) / s - 1 / 12) < 1e-3
s = 1e3
assert abs(s * (law(s) - np.log(2 * s)) - 1) < 2e-3
for s in (0.01, 1.0, 50.0):
    h = 1e-3
    slope = np.log(grown(s * np.exp(h)) / grown(s * np.exp(-h))) / (2 * h)
    assert abs(slope - np.tanh(law(s) / 2) / law(s)) < 1e-5
y_grid = np.logspace(-3, 6, 4000)
assert np.all(np.sqrt(y_grid) > np.log(y_grid))


# --- full moving-boundary problem, with storage of atoms in the oxide
def storage(u, c):
    """Integral of sinh(z) c dz over the oxide, z in units of L."""
    f = np.sinh(u * node) * c
    return u * np.linalg.solve(D1[1:, 1:], f[1:])[-1]


def moving_boundary(eps, s_end, u_start=0.05):
    def rates(_, state):
        c = np.concatenate(([1.0], state[:-1], [0.0]))
        u = state[-1]
        slope = D1 @ c
        speed = -eps * slope[-1] / u
        change = D2 @ c / u**2 + node * speed / u * slope - c
        return np.append(change[1:-1], speed)
    c_start = 1 - node
    run = solve_ivp(rates, (0, s_end / eps), np.append(c_start[1:-1], u_start),
                    method="Radau", rtol=1e-7, atol=1e-9)
    assert run.success
    c = np.concatenate(([1.0], run.y[:-1, -1], [0.0]))
    u = run.y[-1, -1]
    s_shifted = s_end + np.cosh(u_start) - 1 + eps * storage(u_start, c_start)
    return u, c, s_shifted


pde_gap = {}
for eps in (0.01, 0.5):
    u, c, s_shifted = moving_boundary(eps, 10.0)
    M = storage(u, c)
    assert c.min() > -1e-7 and c.max() < 1 + 1e-7
    assert abs(np.cosh(u) - 1 + eps * M - s_shifted) < 1e-4
    assert s_shifted / (1 + eps) < np.cosh(u) - 1 < s_shifted
    pde_gap[eps] = law(s_shifted) - u
    if eps == 0.01:
        assert abs(M / ((u / np.tanh(u) - 1) / 2) - 1) < 0.01

# --- formulas for departures from the model
for slip in (0.1, 1.0):
    u = grown(5.0, slip=slip)
    assert abs(np.cosh(u) - 1 + slip * np.sinh(u) - 5.0) < 1e-5


def charged_flux(u, drop):
    root = np.sqrt(u**2 + drop**2 / 4)
    return root / u * np.exp(drop / 2) / np.sinh(root)


def molecule_level(u):
    """O2 at the silicon in units of C0*D/D_O2."""
    return (1 - u / np.sinh(u)) / 2


for u in (0.5, 2.5):
    for drop in (-1.5, 2.0):
        ratio = end_fluxes(u, drop=drop)[1] / charged_flux(u, drop)
        assert abs(ratio - 1) < 1e-7
    A = D2 / u**2
    source = -steady_profile(u) / 2
    A[0] = 0
    A[0, 0] = 1
    A[-1] = D1[-1]
    source[0] = source[-1] = 0
    assert abs(np.linalg.solve(A, source)[-1] - molecule_level(u)) < 1e-7

# --- worked example: radical oxidation near 400 C, rough parameters
T = 673.15                  # K
D = 200.0                   # nm^2/s
k = 128.0                   # 1/s
C0_cm = 3e18                # 1/cm^3
density = 2.2               # g/cm^3
molar_mass = 60.08          # g/mol of SiO2
hop = 0.3                   # nm, hop length and pair capture radius
N_cm = 2 * density / molar_mass * const.N_A
C0 = C0_cm * 1e-21          # 1/nm^3
L = np.sqrt(D / k)
tau = N_cm / (k * C0_cm)
kT = const.k * T / const.e  # eV
print(f"temperature {T:.2f} K, kB*T {kT:.4f} eV")
print(f"D {D:.0f} nm^2/s, k {k:.0f} 1/s, C0 {C0_cm:.1e} 1/cm^3")
print(f"oxide density {density:.1f} g/cm^3, molar mass {molar_mass:.2f} g/mol")
print(f"N, oxygen atoms in oxide {N_cm:.3e} 1/cm^3")
print(f"C0/N {C0_cm / N_cm:.2e}")
print(f"decay length L {L:.3f} nm, time tau {tau:.1f} s")
print(f"parabolic constant 2*D*C0/N {2 * L**2 / tau:.5f} nm^2/s")
print(f"time to reach x = L {tau * (np.cosh(1) - 1):.1f} s")
u_quarter = brentq(lambda u: np.tanh(u / 2) / u - 0.25, 1, 8)
print(f"exponent 1/4 at x/L {u_quarter:.3f}, x {u_quarter * L:.2f} nm,"
      f" t {tau * (np.cosh(u_quarter) - 1):.0f} s")
print(f"late growth per decade of time {L * np.log(10):.2f} nm")
print("t(s) t/tau x(nm) parabolic(nm) log(nm) exponent rate(nm/s) yield")
for t in (10, 60, 600, 3600, 36000):
    s = t / tau
    u = law(s)
    print(f"{t} {s:.3f} {L * u:.3f} {L * np.sqrt(2 * s):.3f}"
          f" {L * np.log(2 * s):.3f} {np.tanh(u / 2) / u:.3f}"
          f" {L / tau / np.sinh(u):.2e} {1 / np.cosh(u):.4f}")
x_native = 0.5
print(f"head start of a {x_native:.1f} nm initial oxide"
      f" {tau * (np.cosh(x_native / L) - 1):.1f} s")

# --- effects left out, sized for the same numbers
s_ref = 600 / tau
u_ref = law(s_ref)
print(f"reference: t 600 s, x {L * u_ref:.3f} nm")
delay = (u_ref / np.tanh(u_ref) - 1) / (2 * k)
print(f"delay from atoms stored in oxide {1e3 * delay:.2f} ms")
slip = hop / L
print(f"hop length {hop:.1f} nm, interface rate ks = D/hop {D / hop:.0f} nm/s")
print(f"x with this finite interface rate {L * grown(s_ref, slip=slip):.3f} nm")
pair = 8 * np.pi * hop * C0 * L**2
print(f"pair loss / first-order loss at surface {pair:.4f}")
print(f"x with pair recombination added {L * grown(s_ref, pair=pair):.3f} nm")
voltage = 0.1
for sign in (1, -1):
    x_charged = L * grown(s_ref, drop=sign * voltage / kT)
    print(f"x for charged atom, energy drop {sign * voltage:+.1f} eV"
          f" {x_charged:.3f} nm")
v_ten = brentq(lambda v: charged_flux(u_ref, v / kT) * np.sinh(u_ref) - 1.1,
               0, 0.2)
print(f"energy drop that raises the flux by 10 percent {1e3 * v_ten:.1f} meV")

atom_pressure = 1e-3        # Torr
atom_mass = 15.999 * const.atomic_mass
supply = (atom_pressure * const.torr
          / np.sqrt(2 * np.pi * atom_mass * const.k * T) * 1e-4)
demand = D * C0 / L / np.tanh(hop / L) * 1e14
print(f"gas atoms striking at {atom_pressure:.0e} Torr {supply:.2e} 1/(cm^2 s)")
print(f"atoms entering oxide at x = {hop:.1f} nm {demand:.2e} 1/(cm^2 s)")

# rough O2 data: linear rate at 1 atm, thin-film enhancement, solubility;
# O2 growth is assumed proportional to the O2 concentration at the silicon,
# even far above the 1 atm solubility
D_O2 = 50.0                 # nm^2/s
prefactor = 4e6             # micrometre/h
barrier = 2.0               # eV
enhancement = 10.0
solubility = 5e16           # 1/cm^3 at 1 atm
O2_pressure = 1.0           # Torr
print(f"O2 inputs: D_O2 {D_O2:.0f} nm^2/s, solubility {solubility:.0e} 1/cm^3")
print(f"O2 linear rate: {prefactor:.0e} um/h, barrier {barrier:.1f} eV,"
      f" enhancement {enhancement:.0f}")
linear = enhancement * prefactor * 1e3 / 3600 * np.exp(-barrier / kT)
ambient = solubility * O2_pressure / 760
print(f"O2 dissolved from gas at {O2_pressure:.0f} Torr {ambient:.1e} 1/cm^3")


def molecular_rate(u):
    level = C0_cm * D / D_O2 * molecule_level(u) + ambient
    return level, linear * level / solubility


for t in (600, 36000):
    u = law(t / tau)
    level, rate = molecular_rate(u)
    print(f"t {t} s: O2 at silicon {level:.2e} 1/cm^3, O2 growth {rate:.1e}"
          f" nm/s, share of atomic rate {rate * tau * np.sinh(u) / L:.1e}")
u_over = brentq(lambda u: np.log(L / tau / np.sinh(u) / molecular_rate(u)[1]),
                1, 40)
print(f"thickness where O2 growth equals atomic growth {L * u_over:.1f} nm")
print(f"largest relative error of law against numerical growth {law_error:.1e}")
for eps, difference in pde_gap.items():
    print(f"moving-boundary test, C0/N {eps}: law exceeds x/L by"
          f" {difference:.5f}")
print("PASS")
```

Output:

```
temperature 673.15 K, kB*T 0.0580 eV
D 200 nm^2/s, k 128 1/s, C0 3.0e+18 1/cm^3
oxide density 2.2 g/cm^3, molar mass 60.08 g/mol
N, oxygen atoms in oxide 4.410e+22 1/cm^3
C0/N 6.80e-05
decay length L 1.250 nm, time tau 114.9 s
parabolic constant 2*D*C0/N 0.02721 nm^2/s
time to reach x = L 62.4 s
exponent 1/4 at x/L 3.830, x 4.79 nm, t 2532 s
late growth per decade of time 2.88 nm
t(s) t/tau x(nm) parabolic(nm) log(nm) exponent rate(nm/s) yield
10 0.087 0.518 0.522 -2.185 0.493 2.55e-02 0.9199
60 0.522 1.228 1.278 0.055 0.463 9.48e-03 0.6569
600 5.224 3.144 4.040 2.933 0.338 1.77e-03 0.1607
3600 31.344 5.212 9.897 5.173 0.233 3.37e-04 0.0309
36000 313.444 8.055 31.297 8.051 0.155 3.46e-05 0.0032
head start of a 0.5 nm initial oxide 9.3 s
reference: t 600 s, x 3.144 nm
delay from atoms stored in oxide 6.05 ms
hop length 0.3 nm, interface rate ks = D/hop 667 nm/s
x with this finite interface rate 2.875 nm
pair loss / first-order loss at surface 0.0353
x with pair recombination added 3.138 nm
x for charged atom, energy drop +0.1 eV 4.000 nm
x for charged atom, energy drop -0.1 eV 2.193 nm
energy drop that raises the flux by 10 percent 11.2 meV
gas atoms striking at 1e-03 Torr 3.38e+17 1/(cm^2 s)
atoms entering oxide at x = 0.3 nm 2.04e+14 1/(cm^2 s)
O2 inputs: D_O2 50 nm^2/s, solubility 5e+16 1/cm^3
O2 linear rate: 4e+06 um/h, barrier 2.0 eV, enhancement 10
O2 dissolved from gas at 1 Torr 6.6e+13 1/cm^3
t 600 s: O2 at silicon 3.54e+18 1/cm^3, O2 growth 8.4e-07 nm/s, share of atomic rate 4.7e-04
t 36000 s: O2 at silicon 5.88e+18 1/cm^3, O2 growth 1.4e-06 nm/s, share of atomic rate 4.0e-02
thickness where O2 growth equals atomic growth 12.1 nm
largest relative error of law against numerical growth 7.7e-15
moving-boundary test, C0/N 0.01: law exceeds x/L by 0.00096
moving-boundary test, C0/N 0.5: law exceeds x/L by 0.04779
PASS
```
